# Parabolic charging of a weakly conducting sidewall grounded at one end: a numerical check

```python
"""
Result under test: a sidewall of length L and sheet resistance R receives a
uniform net current density J, is grounded at x=0 and insulated at x=L.
Then V(x) = R*J*(L*x - x**2/2), with maximum V(L) = R*J*L**2/2.
R = 1/(conductivity*thickness). Internal units are SI.
Independent checks use Kirchhoff networks, 2D conduction, quadrature,
eigenvalues and a nonlinear boundary-value problem.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_bvp
from scipy.linalg import eigh
from scipy.sparse import lil_matrix
from scipy.sparse.linalg import spsolve

# Assumed inputs for a model of a fluorocarbon-coated oxide trench.
# The positive, uniform net current is an assumption: an uncharged wall in a
# real trench can receive far more electrons than ions.
nm = 1e-9
length = 1000 * nm
thickness = 10 * nm
gap_width = 200 * nm
conductivity = 5e-8 * 100          # S/m
ion_current = 15e-6 * 1e4          # A/m^2
electron_current = 5e-6 * 1e4      # A/m^2
electron_temperature = 4.0         # V
temperature = 300.0                # K
warmer_temperature = 310.0         # K
activation_energy = 0.5            # eV
trap_spacing = 2 * nm
film_permittivity = 2.1
oxide_permittivity = 3.9
oxide_conductivity = 1e-16 * 100   # S/m
breakdown_field = 1e8              # V/m
transverse_ion_energy = 0.3        # eV
tilt = 0.5

J = ion_current - electron_current
R = 1 / (conductivity * thickness)


def parabola(x):
    return R * J * (length * x - x**2 / 2)


vmax = R * J * length**2 / 2
max_field = R * J * length

# Kirchhoff network: node 0 is ground; the last node owns half a cell
N = 400
h = length / N
x = np.arange(1, N + 1) * h
link = 1 / (R * h)
network = (np.diag(np.full(N, 2 * link))
           - np.diag(np.full(N - 1, link), 1)
           - np.diag(np.full(N - 1, link), -1))
network[-1, -1] = link
cell = np.full(N, h)
cell[-1] = h / 2
injected = J * cell
v_net = np.linalg.solve(network, injected)
assert np.max(np.abs(v_net - parabola(x))) < 1e-8 * vmax
assert np.argmax(v_net) == N - 1

# Current to ground, found from the first resistor plus ground's half cell
ground_current = link * v_net[0] + J * h / 2
assert abs(ground_current / (J * length) - 1) < 1e-8
# One-sided slope has discretization error h/(2L)
assert abs(v_net[0] / h / max_field - 1) < 1 / N

# Mean and power; trapezoidal sums have O(h^2) error
v_mean = np.sum(v_net * cell) / length
assert abs(v_mean / (2 * vmax / 3) - 1) < 1e-4
power_in = np.sum(injected * v_net)
steps = np.diff(np.concatenate(([0.0], v_net)))
joule_heat = np.sum(link * steps**2)
heat_formula = R * J**2 * length**3 / 3
assert abs(joule_heat / heat_formula - 1) < 1e-4
assert abs(power_in / heat_formula - 1) < 1e-4

# Ground at both ends
both = np.linalg.solve(
    network[:-1, :-1], injected[:-1])
v_both = both.max()
assert abs(v_both / (R * J * length**2 / 8) - 1) < 1e-8
assert np.argmax(both) == N // 2 - 1

# Linear tilt of the arriving current, with unchanged mean
def tilted(position):
    return J * (1 + tilt * (2 * position / length - 1))


centres = x.copy()
centres[-1] = length - h / 4
v_tilt = np.linalg.solve(network, tilted(centres) * cell)[-1]
moment = quad(lambda u: u * tilted(u * length) / J, 0, 1)[0]
v_moment = R * J * length**2 * moment
assert abs(v_tilt / v_moment - 1) < 1e-4
assert abs(v_tilt / (vmax * (1 + tilt / 3)) - 1) < 1e-4

# 2D conduction in a deliberately thick film: L=1, d=0.2, s=J=1
nx, ny, d2 = 60, 20, 0.2
hx, hy = 1 / nx, d2 / ny
matrix = lil_matrix((nx * ny, nx * ny))
source = np.zeros(nx * ny)
for i in range(nx):
    for j in range(ny):
        k = i * ny + j
        if i == 0:
            matrix[k, k] += 2 * hy / hx
        if j == ny - 1:
            source[k] += hx
        for present, other, g in ((i + 1 < nx, k + ny, hy / hx),
                                  (j + 1 < ny, k + 1, hx / hy)):
            if present:
                matrix[k, k] += g
                matrix[other, other] += g
                matrix[k, other] -= g
                matrix[other, k] -= g
field2d = spsolve(matrix.tocsr(), source).reshape(nx, ny)
xc = (np.arange(nx) + 0.5) * hx
mean2d = field2d.mean(axis=1)
expected2d = (xc - xc**2 / 2) / d2
# Half-cell ground contact gives an O(hx^2) offset
assert np.max(np.abs(mean2d - expected2d)) < 2e-4 / (2 * d2)
face_excess2d = field2d[-1, -1] + hy / 2 - mean2d[-1]
# Surface extrapolation has O(hy^2) error
assert abs(face_excess2d / (d2 / 3) - 1) < 5e-3
face_excess = J * thickness / (3 * conductivity)

# Potential between two equal walls at y=+-a, away from the gap's ends
X, Y, A, B, S = sp.symbols("X Y A B S", positive=True)
wall = S * (B * X - X**2 / 2)
gap_potential = wall + S * (Y**2 - A**2) / 2
assert sp.simplify(sp.diff(gap_potential, X, 2)
                   + sp.diff(gap_potential, Y, 2)) == 0
assert sp.simplify(gap_potential.subs(Y, A) - wall) == 0
gap_difference = gap_potential.subs(Y, A) - gap_potential.subs(Y, 0)
lateral_voltage = float(gap_difference.subs(
    {S: R * J, A: gap_width / 2}))

# Feedback through electron current Je*exp(V/Te)
def feedback_ratio(current_ratio, voltage_scale):
    def equations(u, y):
        return np.vstack((y[1], -1 + current_ratio
                          * np.expm1(voltage_scale * y[0])))

    def ends(left, right):
        return np.array([left[0], right[1]])

    mesh = np.linspace(0, 1, 51)
    guess = np.vstack((mesh - mesh**2 / 2, 1 - mesh))
    solution = solve_bvp(equations, ends, mesh, guess,
                         tol=1e-8, max_nodes=10000)
    assert solution.success
    return solution.y[0, -1] / 0.5


weak_drop = 1 - feedback_ratio(0.5, 0.02)
# Tolerance covers second-order feedback
assert abs(weak_drop / (5 / 12 * 0.5 * 0.02) - 1) < 0.02
feedback_number = R * electron_current * length**2 / electron_temperature
first_order_drop = 5 / 12 * feedback_number
v_feedback = vmax * feedback_ratio(
    electron_current / J, R * J * length**2 / electron_temperature)

# Slowest charging mode with rough local capacitance per area
capacitance = const.epsilon_0 * oxide_permittivity / length
rate = eigh(network, np.diag(capacitance * cell),
            eigvals_only=True, subset_by_index=[0, 0])[0]
charging_time = 4 * R * capacitance * length**2 / np.pi**2
assert abs(1 / rate / charging_time - 1) < 1e-4

# Other neglected effects
kT = const.k * temperature / const.e
warm_factor = np.exp(-activation_energy * const.e / const.k
                     * (1 / temperature - 1 / warmer_temperature))
hop_argument = max_field * trap_spacing / (2 * kT)
hop_increase = np.sinh(hop_argument) / hop_argument - 1
saddle_distance = np.sqrt(const.e / (
    4 * np.pi * const.epsilon_0 * film_permittivity * max_field))
# Check the saddle by the force balance of a Coulomb trap in the field
coulomb_field = const.e / (4 * np.pi * const.epsilon_0
                           * film_permittivity * saddle_distance**2)
assert abs(coulomb_field / max_field - 1) < 1e-12
oxide_leak_ratio = oxide_conductivity * max_field / J

print("INPUTS (assumed values)")
print(f"Sidewall length: {length/nm:.0f} nm")
print(f"Film thickness: {thickness/nm:.0f} nm")
print(f"Film conductivity: {conductivity/100:.1e} S/cm")
print(f"Ion current density: {ion_current*100:.1f} uA/cm2")
print(f"Electron current density at V=0: {electron_current*100:.1f} uA/cm2")
print(f"Electron temperature: {electron_temperature:.1f} eV")
print(f"Film temperature: {temperature:.0f} K")
print("MAIN RESULTS")
print(f"Net current density: {J*100:.1f} uA/cm2")
print(f"Sheet resistance: {R:.2e} ohm per square")
print(f"Contact current per width: {ground_current*1e7:.3f} nA/cm")
for fraction in (0.25, 0.5, 0.75, 1.0):
    index = round(fraction * N) - 1
    print(f"V at {x[index]/nm:.0f} nm: formula {parabola(x[index]):.5f} V, "
          f"network {v_net[index]:.5f} V")
print(f"Maximum voltage: {vmax:.4f} V = {vmax*1000:.1f} mV")
print(f"Mean voltage (network): {v_mean:.4f} V")
print(f"Largest field: {max_field/1e8:.4f} MV/cm")
print(f"Joule heat per trench width: {joule_heat*1e7:.4f} nW/cm")
print(f"Maximum with both ends grounded: {v_both:.4f} V")
print("NEGLECTED EFFECTS")
print(f"Feedback number R*Je*L^2/Te: {feedback_number:.3f}")
print(f"First-order feedback drop: {100*first_order_drop:.2f} %")
print(f"Maximum with full feedback: {v_feedback:.4f} V")
print(f"Full feedback drop: {100*(1-v_feedback/vmax):.2f} %")
print(f"Current tilt parameter a: {tilt:.2f}")
print(f"Maximum with tilted current: {v_tilt:.4f} V")
print(f"Exposed face above film mean: {face_excess*1000:.4f} mV")
print(f"Gap width: {gap_width/nm:.0f} nm")
print(f"Wall minus gap centre: {lateral_voltage*1000:.2f} mV")
print(f"Rough transverse ion energy: {transverse_ion_energy:.2f} eV")
print(f"Rough activation energy: {activation_energy:.2f} eV")
print(f"Vmax at {warmer_temperature:.0f} K / Vmax at {temperature:.0f} K: "
      f"{warm_factor:.3f}")
print(f"Rough film breakdown field: {breakdown_field/1e8:.1f} MV/cm")
print(f"Largest field / breakdown field: {max_field/breakdown_field:.4f}")
print(f"Rough oxide conductivity: {oxide_conductivity/100:.1e} S/cm")
print(f"Oxide leakage / arriving current: {oxide_leak_ratio:.2e}")
print(f"Assumed trap spacing: {trap_spacing/nm:.1f} nm")
print(f"Hopping conductivity increase: {100*hop_increase:.3f} %")
print(f"Film relative permittivity: {film_permittivity:.1f}")
print(f"Poole-Frenkel barrier distance: {saddle_distance/nm:.1f} nm")
print(f"Oxide relative permittivity: {oxide_permittivity:.1f}")
print(f"Rough charging time: {charging_time*1000:.3f} ms")
print("2D TEST (thickness/length = 0.2)")
print(f"Face excess, computed / formula: {face_excess2d/(d2/3):.5f}")
print("tests ok")
```

Printed output:

```
INPUTS (assumed values)
Sidewall length: 1000 nm
Film thickness: 10 nm
Film conductivity: 5.0e-08 S/cm
Ion current density: 15.0 uA/cm2
Electron current density at V=0: 5.0 uA/cm2
Electron temperature: 4.0 eV
Film temperature: 300 K
MAIN RESULTS
Net current density: 10.0 uA/cm2
Sheet resistance: 2.00e+13 ohm per square
Contact current per width: 1.000 nA/cm
V at 250 nm: formula 0.43750 V, network 0.43750 V
V at 500 nm: formula 0.75000 V, network 0.75000 V
V at 750 nm: formula 0.93750 V, network 0.93750 V
V at 1000 nm: formula 1.00000 V, network 1.00000 V
Maximum voltage: 1.0000 V = 1000.0 mV
Mean voltage (network): 0.6667 V
Largest field: 0.0200 MV/cm
Joule heat per trench width: 0.6667 nW/cm
Maximum with both ends grounded: 0.2500 V
NEGLECTED EFFECTS
Feedback number R*Je*L^2/Te: 0.250
First-order feedback drop: 10.42 %
Maximum with full feedback: 0.8964 V
Full feedback drop: 10.36 %
Current tilt parameter a: 0.50
Maximum with tilted current: 1.1667 V
Exposed face above film mean: 0.0667 mV
Gap width: 200 nm
Wall minus gap centre: 10.00 mV
Rough transverse ion energy: 0.30 eV
Rough activation energy: 0.50 eV
Vmax at 310 K / Vmax at 300 K: 0.536
Rough film breakdown field: 1.0 MV/cm
Largest field / breakdown field: 0.0200
Rough oxide conductivity: 1.0e-16 S/cm
Oxide leakage / arriving current: 2.00e-07
Assumed trap spacing: 2.0 nm
Hopping conductivity increase: 0.100 %
Film relative permittivity: 2.1
Poole-Frenkel barrier distance: 18.5 nm
Oxide relative permittivity: 3.9
Rough charging time: 0.280 ms
2D TEST (thickness/length = 0.2)
Face excess, computed / formula: 1.00125
tests ok
```
